# Resistivity rise from weakly damaged layers at film surfaces: a program that tests the result

```python
"""
Resistivity rise of a metal film with weakly damaged layers at both surfaces.
Result under test, for specular surfaces and weak damage:
    (rho_damaged - rho_clean) / rho_clean = 2 t lam / (L d)
d: film thickness, t: thickness of each damaged layer, lam: clean mean free
path, L: additional mean free path in the layers (inverse paths add),
p: fraction of electrons reflected specularly, mu: |v_z| / v_Fermi.
The transport equation is mu dg/ds + g/l(s) = 1, s along the motion across the
film. The averaged g is an effective mean free path; resistivity scales as 1/average.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def gauss_unit(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (x + 1), 0.5 * w


# The map mu = x^2 resolves grazing electrons.
x_nodes, x_weights = gauss_unit(400)
MU = x_nodes**2
MU_WEIGHT = 2 * x_nodes * x_weights


def mean_g(mu, widths, inverse_paths, p):
    """Film average of g for a mirror-symmetric stack of uniform slabs."""
    source, transmission = 0.0, 1.0
    for w, q in zip(widths, inverse_paths):
        decay = np.exp(-w * q / mu)
        source = source * decay + (1 - decay) / q
        transmission = transmission * decay
    g = p * source / (1 - p * transmission)
    area = 0.0
    for w, q in zip(widths, inverse_paths):
        decay = np.exp(-w * q / mu)
        area = area + w / q + (g - 1 / q) * mu / q * (1 - decay)
        g = g * decay + (1 - decay) / q
    return area / np.sum(widths)


def effective_path(widths, inverse_paths, p):
    values = mean_g(MU, widths, inverse_paths, p)
    return 1.5 * np.sum(MU_WEIGHT * (1 - MU**2) * values)


def relative_rise(t, d, lam, L, p):
    widths = [t, d - 2 * t, t]
    clean = effective_path(widths, [1 / lam] * 3, p)
    edge = 1 / lam + 1 / L
    damaged = effective_path(widths, [edge, 1 / lam, edge], p)
    return clean / damaged - 1


def bouncing_average(mu, widths, inverse_paths, p, passes=16):
    """Integrate the transport equation along repeated film crossings."""
    g = 0.0
    for _ in range(passes):
        area = 0.0
        for w, q in zip(widths, inverse_paths):
            sol = solve_ivp(lambda s, y: [(1 - q * y[0]) / mu, y[0]],
                            (0, w), [g, 0.0], rtol=1e-9, atol=1e-10)
            g = sol.y[0, -1]
            area += sol.y[1, -1]
        g *= p
    return area / np.sum(widths)


def surface_factor(t, d, lam, p):
    """First-order rise divided by 2 t lam/(L d), from undamaged solutions."""
    y, wy = gauss_unit(80)
    z = t * y[:, None]**2
    wz = 2 * y * wy
    a = (1 - p) / (1 - p * np.exp(-d / (lam * MU)))
    plus = 1 - a * np.exp(-z / (lam * MU))
    minus = 1 - a * np.exp(-(d - z) / (lam * MU))
    angular = 1.5 * MU_WEIGHT * (1 - MU**2)
    overlap = np.sum(wz[:, None] * angular * plus * minus)
    film = 1 - a * lam * MU / d * (1 - np.exp(-d / (lam * MU)))
    return overlap / np.sum(angular * film)


# Example inputs: rough copper-like film values and chosen damage.
lam, d, t, L = 40.0, 40.0, 2.0, 200.0
cell_edge, electrons_per_cell = 0.36, 4
temperature, hot_temperature = 300.0, 380.0
grain_size, grain_reflection = 40.0, 0.3
current_density_MA_cm2 = 1.0
path_spread = 0.2
eps, fraction = lam / L, 2 * t / d
leading = 2 * t * lam / (L * d)

# Slab solution against direct integration of the transport equation.
stack = [t, d - 2 * t, t]
rates = [1 / lam + 1 / L, 1 / lam, 1 / lam + 1 / L]
ode_error = 0.0
for p in (0.0, 0.5, 1.0):
    for mu in (0.3, 0.8):
        direct = bouncing_average(mu, stack, rates, p)
        slab = mean_g(mu, stack, rates, p)
        ode_error = max(ode_error, abs(direct / slab - 1))
assert ode_error < 1e-6

# Leading law for specular surfaces, at very different length ratios.
law_error = 0.0
for test_lam in (1.0, 40.0, 400.0):
    for test_t in (0.5, 2.0, 10.0):
        test_L = 1e5 * test_lam
        rise = relative_rise(test_t, d, test_lam, test_L, 1.0)
        law = 2 * test_t * test_lam / (test_L * d)
        law_error = max(law_error, abs(rise / law - 1))
assert law_error < 5e-5

# Rigorous bounds, also for strong damage, and the two limits reaching them.
for test_lam in (1.0, 40.0, 400.0):
    for test_t in (0.5, 2.0, 10.0):
        for e in (0.1, 1.0, 5.0):
            f = 2 * test_t / d
            rise = relative_rise(test_t, d, test_lam, test_lam / e, 1.0)
            assert f * e / (1 + e * (1 - f)) - 1e-10 <= rise <= f * e + 1e-10
local_rise = relative_rise(t, d, 0.01, 0.01, 1.0)
assert abs(local_rise / (fraction / (2 - fraction)) - 1) < 0.02
averaged_rise = relative_rise(t, d, 1e5, 1e5, 1.0)
assert abs(averaged_rise / fraction - 1) < 0.02

# A smooth damage profile: only its integral enters at first order.
# The midpoint cells sum to about 1e-4 less than the exact integral in the law;
# this discretisation error accounts for the printed ratio's shortfall from 1.
cells, depth, peak = 400, 2.0, 1e-6
h = d / cells
centres = (np.arange(cells) + 0.5) * h
extra = peak * (np.exp(-centres / depth) + np.exp(-(d - centres) / depth))
clean = effective_path([h] * cells, [1 / lam] * cells, 1.0)
smooth = effective_path([h] * cells, 1 / lam + extra, 1.0)
profile_integral = 2 * peak * depth * (1 - np.exp(-d / depth))
profile_ratio = (clean / smooth - 1) / (lam * profile_integral / d)
assert abs(profile_ratio - 1) < 2e-3

# Partly diffuse surfaces: perturbation formula and its limits.
for p in (0.0, 0.5, 0.9):
    for test_t in (2.0, 10.0):
        weak_L = 1e5 * lam
        ratio = relative_rise(test_t, d, lam, weak_L, p)
        ratio /= 2 * test_t * lam / (weak_L * d)
        assert abs(ratio - surface_factor(test_t, d, lam, p)) < 2e-4
thin_ratio = relative_rise(1e-3, 1e3, 1.0, 100.0, 0.5) / (2e-6 * 0.01)
assert abs(thin_ratio - 0.5) < 0.01
thick_ratio = relative_rise(50.0, 1e3, 1.0, 1e4, 0.5) / (0.1 * 1e-4)
assert abs(thick_ratio - (1 - 3 / 8 * 0.5 / 50)) < 5e-4
assert surface_factor(t, d, lam, 0.0) < 0.5

# Grain boundaries normal to the current: direction-dependent clean path.
alpha = lam / grain_size * grain_reflection / (1 - grain_reflection)


def grain_path(u):
    return lam * u / (u + alpha)


path_mean = quad(lambda u: 3 * u**2 * grain_path(u), 0, 1)[0]
path_square = quad(lambda u: 3 * u**2 * grain_path(u)**2, 0, 1)[0]
grain_lam = path_square / path_mean
azimuth, azimuth_weight = gauss_unit(60)
u_grid = np.sqrt(1 - MU[:, None]**2) * np.cos(np.pi / 2 * azimuth)
weight_grid = 3 * MU_WEIGHT[:, None] * azimuth_weight * u_grid**2
q_clean = 1 / grain_path(u_grid)


def grain_rise(extra_path):
    q_edge = q_clean + 1 / extra_path
    mu = MU[:, None]
    before = np.sum(weight_grid * mean_g(mu, stack, [q_clean] * 3, 1.0))
    after = np.sum(weight_grid
                   * mean_g(mu, stack, [q_edge, q_clean, q_edge], 1.0))
    return before / after - 1


weak_L = 1e6
assert abs(grain_rise(weak_L) / (fraction * grain_lam / weak_L) - 1) < 1e-3

# Bulk resistivity in atomic units, checked by the thermal Fermi integral.
bohr_m = const.physical_constants["Bohr radius"][0]
hartree_J = const.physical_constants["Hartree energy"][0]
bohr_nm = bohr_m * 1e9
density_au = electrons_per_cell / (cell_edge / bohr_nm)**3
k_fermi = (3 * np.pi**2 * density_au)**(1 / 3)
lam_au = lam / bohr_nm
rho_au = 3 * np.pi**2 / (k_fermi**2 * lam_au)
energy_fermi = k_fermi**2 / 2
kT = const.k * temperature / hartree_J


def thermal_integrand(x):
    k = np.sqrt(2 * (energy_fermi + kT * x))
    return k**3 / (3 * np.pi**2) / (4 * np.cosh(x / 2)**2)


sigma_thermal = lam_au / k_fermi * quad(thermal_integrand, -35, 35)[0]
thermal_shift = sigma_thermal * rho_au - 1
assert abs(thermal_shift) < 1e-4
rho_SI = rho_au * const.hbar * bohr_m / const.e**2
rho_micro = rho_SI * 1e8
delta_rho = rho_micro * leading

# Sizes of the other neglected effects.
hot_lam = lam * temperature / hot_temperature
hot_leading = 2 * t * hot_lam / (L * d)
field = rho_SI * current_density_MA_cm2 * 1e10
field_energy_eV = field * lam * 1e-9
subbands = k_fermi * (d / bohr_nm) / np.pi
fermi_wavelength = 2 * np.pi / k_fermi * bohr_nm
specular_rise = relative_rise(t, d, lam, L, 1.0)
lower_bound = fraction * eps / (1 + eps * (1 - fraction))
assert lower_bound <= specular_rise <= leading

print(f"film thickness d = {d:.1f} nm")
print(f"damaged layer thickness t = {t:.1f} nm")
print(f"clean mean free path lambda = {lam:.1f} nm")
print(f"additional mean free path L = {L:.1f} nm")
print(f"cubic cell edge = {cell_edge:.2f} nm")
print(f"conduction electrons per cell = {electrons_per_cell}")
print(f"lambda/L = {eps:.4f} (no unit)")
print(f"damaged fraction 2t/d = {fraction:.4f} (no unit)")
print(f"leading relative rise = {100 * leading:.4f} %")
print(f"full specular rise = {100 * specular_rise:.4f} %")
print(f"lower bound of specular rise = {100 * lower_bound:.4f} %")
print(f"Fermi energy = {energy_fermi * hartree_J / const.e:.3f} eV")
print(f"bulk resistivity = {rho_micro:.4f} microohm cm")
print(f"leading absolute rise = {delta_rho:.5f} microohm cm")
for p in (0.0, 0.5, 0.9):
    film_path = effective_path(stack, [1 / lam] * 3, p)
    film_rho = rho_micro * lam / film_path
    rise = relative_rise(t, d, lam, L, p)
    print(f"p={p:.1f}: undamaged film = {film_rho:.4f} microohm cm")
    print(f"p={p:.1f}: factor K = {surface_factor(t, d, lam, p):.4f} (no unit)")
    print(f"p={p:.1f}: full relative rise = {100 * rise:.4f} %")
print(f"grain size = {grain_size:.1f} nm")
print(f"grain boundary reflection = {grain_reflection:.2f} (no unit)")
print(f"grain-weighted path <l^2>/<l> = {grain_lam:.3f} nm")
print(f"leading rise with grains = {100 * fraction * grain_lam / L:.4f} %")
print(f"full specular rise with grains = {100 * grain_rise(L):.4f} %")
print(f"reference temperature = {temperature:.0f} K")
print(f"operating temperature = {hot_temperature:.0f} K")
print(f"path when hot, taken as 1/T = {hot_lam:.2f} nm")
print(f"leading rise when hot = {100 * hot_leading:.4f} %")
print(f"assumed rms spread of path = {100 * path_spread:.0f} %")
print(f"rise factor from spread at isotropic L = {1 + path_spread**2:.3f} (no unit)")
print(f"thermal conductivity-integral shift = {thermal_shift:.2e} (no unit)")
print(f"Fermi wavelength = {fermi_wavelength:.3f} nm")
print(f"occupied subbands, k_F d/pi = {subbands:.1f} (no unit)")
print(f"current density = {current_density_MA_cm2:.1f} MA/cm2")
print(f"field energy over one path = {field_energy_eV:.2e} eV")
print(f"thermal energy = {const.k * temperature / const.e:.4f} eV")
print(f"largest transport-solver error = {ode_error:.1e} (no unit)")
print(f"largest weak-damage law error = {law_error:.1e} (no unit)")
print(f"smooth-profile rise / law = {profile_ratio:.5f} (no unit)")
print(f"thin-layer ratio at p=0.5 = {thin_ratio:.4f} (no unit)")
print(f"thick-layer ratio at p=0.5 = {thick_ratio:.4f} (no unit)")
print("OK")
```

Running it gives:

```
film thickness d = 40.0 nm
damaged layer thickness t = 2.0 nm
clean mean free path lambda = 40.0 nm
additional mean free path L = 200.0 nm
cubic cell edge = 0.36 nm
conduction electrons per cell = 4
lambda/L = 0.2000 (no unit)
damaged fraction 2t/d = 0.1000 (no unit)
leading relative rise = 2.0000 %
full specular rise = 1.9511 %
lower bound of specular rise = 1.6949 %
Fermi energy = 7.090 eV
bulk resistivity = 1.6342 microohm cm
leading absolute rise = 0.03268 microohm cm
p=0.0: undamaged film = 2.3897 microohm cm
p=0.0: factor K = 0.1830 (no unit)
p=0.0: full relative rise = 0.3480 %
p=0.5: undamaged film = 1.9710 microohm cm
p=0.5: factor K = 0.6204 (no unit)
p=0.5: full relative rise = 1.1998 %
p=0.9: undamaged film = 1.6965 microohm cm
p=0.9: factor K = 0.9264 (no unit)
p=0.9: full relative rise = 1.8047 %
grain size = 40.0 nm
grain boundary reflection = 0.30 (no unit)
grain-weighted path <l^2>/<l> = 25.351 nm
leading rise with grains = 1.2675 %
full specular rise with grains = 1.2354 %
reference temperature = 300 K
operating temperature = 380 K
path when hot, taken as 1/T = 31.58 nm
leading rise when hot = 1.5789 %
assumed rms spread of path = 20 %
rise factor from spread at isotropic L = 1.040 (no unit)
thermal conductivity-integral shift = 1.64e-05 (no unit)
Fermi wavelength = 0.461 nm
occupied subbands, k_F d/pi = 173.7 (no unit)
current density = 1.0 MA/cm2
field energy over one path = 6.54e-06 eV
thermal energy = 0.0259 eV
largest transport-solver error = 2.8e-09 (no unit)
largest weak-damage law error = 8.1e-06 (no unit)
smooth-profile rise / law = 0.99989 (no unit)
thin-layer ratio at p=0.5 = 0.5028 (no unit)
thick-layer ratio at p=0.5 = 0.9963 (no unit)
OK
```
